**Classical heat conductance of a harmonic junction and its cutoff bound**

The program examines \(G=(k_B/2\pi)\int\tau(\omega)\,d\omega\le k_B\min(\omega_1,\omega_2)/2\pi\), where \(\tau\) (called `T` in the code) is the transmitted energy fraction and \(\omega_1,\omega_2\) are the cutoff angular frequencies of the two chains. It asserts that the closed formula for a single contact spring agrees with direct wave matching, and that the resulting \(G\) agrees within 1% with the current found by releasing thermal motion from a hot finite chain into a cold one. For 40 random junctions it asserts energy conservation, equal transmission in both directions and total reflection between the two cutoffs. The example conducts 70.76 pW/K against a bound of 96.65 pW/K; the best single spring reaches 82.5% of the bound and a graded layer of 100 atoms 99.8%. A uniform chain reaches the bound while its two facing atoms have nearly equal temperatures, so the bound concerns reservoir temperatures and not local ones. A chain with equal second-neighbour springs conducts 1.2 times \(k_B\) times its top frequency, which shows that the bound needs one arriving wave per frequency. The closing figures for a rhodium-like metal at 350 K use rough inputs. The quantum factor holds for the example chains. The sideways factor counts only the metal's waves and is a very loose upper limit, because the stiffer insulator offers far fewer waves at the same frequencies. The figure built from the thermal stiffness change gives neither the sign nor the size of the inelastic effect on \(G\). The values per area, and the electronic estimate that uses them, treat the atom columns as independent, which overstates the lattice conductance between such three-dimensional solids.

## Numerical check

```python
"""
Result under test: for two monatomic nearest-neighbour chains joined by a
passive harmonic junction, the classical two-reservoir heat conductance obeys
    G = (kB / 2 pi) * integral T(w) dw  <=  kB * min(w1, w2) / (2 pi).
T: transmitted energy fraction; w1, w2: cutoff angular frequencies;
m1, m2: masses; k1, k2: lead springs; kc: contact spring.
Internal units: time ps, spring N/m, mass (N/m) ps^2, w rad/ps.
In these units G/kB is a frequency in THz.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

MASS_UNIT = const.atomic_mass * 1e24      # one u in (N/m) ps^2
TO_PW = const.k * 1e12 * 1e12             # G/kB in THz -> G in pW/K


def stiffness(n, bonds):
    K = np.zeros((n, n))
    for i, j, k in bonds:
        K[i, i] += k
        K[j, j] += k
        K[i, j] -= k
        K[j, i] -= k
    return K


def lead_factor(w, m, k):
    """Displacement ratio of neighbouring atoms for an outgoing wave."""
    c = 1 - m * w**2 / (2 * k)
    root = np.sqrt(np.abs(1 - c**2))
    return np.where(np.abs(c) <= 1, c + 1j * root, c + root + 0j)


def scatter(w, K, M, lead_in, lead_out):
    """Wave matching: transmitted and reflected energy fractions."""
    (ma, ka), (mb, kb) = lead_in, lead_out
    la, lb = lead_factor(w, ma, ka), lead_factor(w, mb, kb)
    A = K[None] - w[:, None, None]**2 * np.diag(M)[None] + 0j
    A[:, 0, 0] += ka * (1 - la)
    A[:, -1, -1] += kb * (1 - lb)
    source = np.zeros((len(w), len(M), 1), complex)
    source[:, 0, 0] = -2j * ka * la.imag
    u = np.linalg.solve(A, source)[:, :, 0]
    T = kb * lb.imag * np.abs(u[:, -1])**2 / (ka * la.imag)
    return T, np.abs(u[:, 0] - 1)**2


def released_current(M, bonds, nl):
    """Heat current/(kB T_hot) in THz after a hot left part meets a cold
    right part, and kinetic temperatures of the two facing atoms / T_hot.
    Exact normal-mode evolution, averaged before end echoes return."""
    n = len(M)
    D = stiffness(n, bonds) / np.sqrt(np.outer(M, M))
    lam, V = eigh(D)
    w = np.sqrt(np.clip(lam, 0, None))
    KL = stiffness(nl, [b for b in bonds if b[1] < nl])
    C = np.zeros((nl, nl))                # facing hot atom starts at zero
    C[:-1, :-1] = np.linalg.inv(KL[:-1, :-1])
    t = np.linspace(5, 15, 300)[:, None]
    cos, sin = np.cos(w * t), np.sin(w * t)
    sin_over_w = t * np.sinc(w * t / np.pi)
    ML = M[:nl]
    VL = (V[:nl] * np.sqrt(ML)[:, None]).T
    cut = [b for b in bonds if b[0] < nl <= b[1]]
    rows = {}
    for a in {x for b in cut for x in b[:2]}:
        va = V[a] / np.sqrt(M[a])
        rows[a] = ((va * cos) @ VL, (va * sin_over_w) @ VL,
                   (-va * w * sin) @ VL)

    def u_times_v(i, j):
        return (np.sum((rows[i][0] @ C) * rows[j][2], axis=1)
                + np.sum(rows[i][1] * rows[j][0] / ML, axis=1))

    J = sum(k * (u_times_v(i, j) - u_times_v(j, j)) for i, j, k in cut)
    temps = []
    for a in (nl - 1, nl):
        p, _, v = rows[a]
        v2 = np.sum((v @ C) * v, axis=1) + np.sum(p**2 / ML, axis=1)
        temps.append(np.mean(M[a] * v2))
    return np.mean(J), temps


# ---- example inputs: rough rhodium-like metal, round model insulator ----
mass1_u, mass2_u, f1, f2 = 102.9, 20.0, 7.0, 20.0
kc, temperature = 50.0, 350.0
m1, m2 = mass1_u * MASS_UNIT, mass2_u * MASS_UNIT
w1, w2 = 2 * np.pi * f1, 2 * np.pi * f2
k1, k2 = m1 * w1**2 / 4, m2 * w2**2 / 4
lead1, lead2 = (m1, k1), (m2, k2)
bound = min(w1, w2) / (2 * np.pi)

# frequency quadrature over the common band
x, gw = np.polynomial.legendre.leggauss(300)
theta = np.pi / 4 * (x + 1)
w = w1 * np.sin(theta)
weight = gw * np.pi / 4 * w1 * np.cos(theta) / (2 * np.pi)


def T_formula(w, kc):
    b1 = np.sqrt(1 - (w / w1)**2) / (w * np.sqrt(k1 * m1))
    b2 = np.sqrt(1 - (w / w2)**2) / (w * np.sqrt(k2 * m2))
    mismatch = 1 / kc - 1 / (2 * k1) - 1 / (2 * k2)
    return 4 * b1 * b2 / (mismatch**2 + (b1 + b2)**2)


# explicit transmission against wave matching
T_wave, R_wave = scatter(w, stiffness(2, [(0, 1, kc)]),
                         np.array([m1, m2]), lead1, lead2)
assert np.allclose(T_wave, T_formula(w, kc), rtol=1e-7, atol=1e-10)
G = np.sum(weight * T_formula(w, kc))
assert G < bound

# conductance against released thermal motion
nl, nr = 200, 600
M = np.r_[np.full(nl, m1), np.full(nr, m2)]
bonds = [(i, i + 1, k1 if i < nl - 1 else kc if i == nl - 1 else k2)
         for i in range(nl + nr - 1)]
G_time, _ = released_current(M, bonds, nl)
assert abs(G_time / G - 1) < 0.01         # finite-time transient

# uniform chain: bound reached, yet no local temperature drop
G_uniform, local_T = released_current(
    np.full(400, m1), [(i, i + 1, k1) for i in range(399)], 200)
assert abs(G_uniform / bound - 1) < 0.01
assert max(abs(a - 0.5) for a in local_T) < 0.01

# second-neighbour springs: several waves per frequency break the bound
n = 840
bonds = ([(i, i + 1, k1) for i in range(n - 1)]
         + [(i, i + 2, k1) for i in range(n - 2)])
G_second, _ = released_current(np.full(n, m1), bonds, n // 2)
q = np.linspace(0, np.pi, 20001)
f_second = np.sqrt(4 * k1 / m1 * (np.sin(q / 2)**2 + np.sin(q)**2)) / (2 * np.pi)
G_count = np.sum(np.abs(np.diff(f_second)))
assert abs(G_second / G_count - 1) < 0.02  # finite-time transient
assert G_second > 1.1 * f_second.max()

# arbitrary junctions: conservation, reciprocity, reflection above cutoff
rng = np.random.default_rng(4)
largest_T, largest_G, worst_balance = 0.0, 0.0, 0.0
w_high = 2 * np.pi * np.linspace(1.01 * f1, 0.99 * f2, 60)
for trial in range(40):
    Mj = rng.uniform(10, 200, 6) * MASS_UNIT
    bj = [(i, j, rng.uniform(5, 150)) for i in range(6)
          for j in range(i + 1, 6) if j == i + 1 or rng.random() < 0.3]
    Kj = stiffness(6, bj)
    T, R = scatter(w, Kj, Mj, lead1, lead2)
    T_back, _ = scatter(w, Kj[::-1, ::-1], Mj[::-1], lead2, lead1)
    _, R_high = scatter(w_high, Kj[::-1, ::-1], Mj[::-1], lead2, lead1)
    worst_balance = max(worst_balance, np.max(np.abs(R + T - 1)))
    assert np.allclose(T, T_back, atol=1e-7)
    assert np.allclose(R_high, 1, atol=1e-7)
    largest_T = max(largest_T, T.max())
    largest_G = max(largest_G, np.sum(weight * T))
assert worst_balance < 1e-7 and largest_T < 1 + 1e-7
assert largest_G < bound

# best single contact spring, found by search on wave matching
def G_wave(spring):
    T, _ = scatter(w, stiffness(2, [(0, 1, spring)]),
                   np.array([m1, m2]), lead1, lead2)
    return np.sum(weight * T)


search = minimize_scalar(lambda s: -G_wave(s), bounds=(10, 400),
                         method="bounded", options={"xatol": 1e-4})
kc_best = 2 * k1 * k2 / (k1 + k2)
assert abs(search.x / kc_best - 1) < 1e-3
G_best = -search.fun


def G_graded(n):
    def smooth(s):
        return 3 * s**2 - 2 * s**3
    s = np.linspace(0, 1, n)
    M = m1 * (m2 / m1)**smooth(s)
    springs = k1 * (k2 / k1)**smooth((s[1:] + s[:-1]) / 2)
    K = stiffness(n, [(i, i + 1, springs[i]) for i in range(n - 1)])
    T, _ = scatter(w, K, M, lead1, lead2)
    return np.sum(weight * T)


G20, G100 = G_graded(20), G_graded(100)
assert G_best < G20 < G100 < bound and G100 > 0.95 * bound

# quantum occupation at the temperature of use
f_hz = w / (2 * np.pi) * 1e12
Tr = T_formula(w, kc)
y = const.h * f_hz / (const.k * temperature)
G_quantum = np.sum(weight * Tr * (y / 2 / np.sinh(y / 2))**2)


def planck_flux(T):
    return np.sum(weight * Tr * const.h * f_hz
                  / np.expm1(const.h * f_hz / (const.k * T))) / const.k


assert abs((planck_flux(temperature + 0.5) - planck_flux(temperature - 0.5))
           / G_quantum - 1) < 1e-5

# sideways springs: scalar cubic solid with the same top frequency;
# counts the metal's waves only, so it is a very loose upper limit
qs = (np.arange(400) + 0.5) * np.pi / 400
side = np.sin(qs[:, None] / 2)**2 + np.sin(qs[None] / 2)**2
side_factor = np.mean(np.sqrt(side + 1) - np.sqrt(side)) / np.sqrt(3)

# thermal bond stretching: crude scale of the stiffness change, which gives
# neither the sign nor the size of the inelastic effect on G
morse_range = 15.0                        # 1/nm, rough
stretch_nm = np.sqrt(const.k * temperature / k1) * 1e9
stiffness_change = 3 * morse_range * stretch_nm
G_inelastic = stiffness_change**2 * (f2 - f1)

# rough area conversion for independent atom columns, and
# electron-to-lattice resistance in the metal
lattice_nm, coupling, kappa_lattice = 0.38, 5e17, 10.0
area_nm2 = lattice_nm**2 / 2
per_area = TO_PW * 1e-12 / (area_nm2 * 1e-18) / 1e6   # THz -> MW/(m2 K)
h_electron = np.sqrt(coupling * kappa_lattice) / 1e6
h_series = 1 / (1 / (G * per_area) + 1 / h_electron)

print(f"metal chain: mass {mass1_u:.1f} u, cutoff {f1:.1f} THz (rough)")
print(f"insulator chain: mass {mass2_u:.1f} u, cutoff {f2:.1f} THz (model)")
print(f"cutoff angular frequencies: {w1:.2f}, {w2:.2f} rad/ps")
print(f"lead springs k1, k2: {k1:.1f}, {k2:.1f} N/m")
print(f"contact spring: {kc:.1f} N/m; temperature {temperature:.0f} K")
for f in (1.0, 3.0, 5.0, 6.5):
    print(f"transmission at {f:.1f} THz: {T_formula(2*np.pi*f, kc):.4f}")
print(f"bound kB*wmin/(2 pi): {bound*TO_PW:.2f} pW/K")
print(f"example G, formula: {G*TO_PW:.2f} pW/K")
print(f"example G, released motion: {G_time*TO_PW:.2f} pW/K")
print(f"example G / bound: {G/bound:.4f}")
print(f"uniform metal chain G, released motion: {G_uniform*TO_PW:.2f} pW/K")
print(f"its facing-atom temperatures / hot: {local_T[0]:.4f}, {local_T[1]:.4f}")
print(f"best contact spring, formula: {kc_best:.2f} N/m")
print(f"best contact spring, search: {search.x:.2f} N/m")
print(f"G with best spring: {G_best*TO_PW:.2f} pW/K, / bound {G_best/bound:.4f}")
print(f"graded junction, 20 atoms: G / bound {G20/bound:.4f}")
print(f"graded junction, 100 atoms: G / bound {G100/bound:.4f}")
print(f"40 random junctions: largest T {largest_T:.6f}")
print(f"40 random junctions: largest G / bound {largest_G/bound:.4f}")
print(f"40 random junctions: worst |R+T-1| {worst_balance:.1e}")
print(f"second-neighbour chain (equal springs): top {f_second.max():.3f} THz")
print(f"its G/kB: released motion {G_second:.3f}, count {G_count:.3f} THz")
print(f"its G / (kB*top frequency), released: {G_second/f_second.max():.3f}")
print(f"quantum G at {temperature:.0f} K: {G_quantum*TO_PW:.2f} pW/K")
print(f"quantum G / classical G: {G_quantum/G:.4f}")
print(f"sideways springs, metal waves only: bound per column times {side_factor:.3f}")
print(f"same with three equal polarizations: times {3*side_factor:.3f}")
print(f"rms thermal bond stretch in metal: {stretch_nm*1000:.2f} pm")
print(f"Morse range parameter (rough): {morse_range:.0f} 1/nm")
print(f"rms relative stiffness change (rough): {stiffness_change:.2f}")
print(f"kB * stiffness change squared * cutoff gap: {G_inelastic*TO_PW:.0f} pW/K")
print(f"lattice constant (rough): {lattice_nm:.2f} nm")
print(f"area per atom column (rough): {area_nm2:.3f} nm2")
print(f"bound per area, independent columns (rough): {bound*per_area:.0f} MW/(m2 K)")
print(f"example G per area, independent columns (rough): {G*per_area:.0f} MW/(m2 K)")
print(f"electron-lattice coupling (rough): {coupling:.0e} W/(m3 K)")
print(f"metal lattice conductivity (rough): {kappa_lattice:.0f} W/(m K)")
print(f"electron-lattice conductance (rough): {h_electron:.0f} MW/(m2 K)")
print(f"example in series with it (rough): {h_series:.0f} MW/(m2 K)")
print("no test failed")
```

It prints:

```
metal chain: mass 102.9 u, cutoff 7.0 THz (rough)
insulator chain: mass 20.0 u, cutoff 20.0 THz (model)
cutoff angular frequencies: 43.98, 125.66 rad/ps
lead springs k1, k2: 82.6, 131.1 N/m
contact spring: 50.0 N/m; temperature 350 K
transmission at 1.0 THz: 0.9092
transmission at 3.0 THz: 0.8336
transmission at 5.0 THz: 0.6594
transmission at 6.5 THz: 0.3761
bound kB*wmin/(2 pi): 96.65 pW/K
example G, formula: 70.76 pW/K
example G, released motion: 70.76 pW/K
example G / bound: 0.7322
uniform metal chain G, released motion: 96.65 pW/K
its facing-atom temperatures / hot: 0.5004, 0.4988
best contact spring, formula: 101.38 N/m
best contact spring, search: 101.38 N/m
G with best spring: 79.73 pW/K, / bound 0.8250
graded junction, 20 atoms: G / bound 0.9893
graded junction, 100 atoms: G / bound 0.9979
40 random junctions: largest T 0.998281
40 random junctions: largest G / bound 0.4408
40 random junctions: worst |R+T-1| 2.2e-15
second-neighbour chain (equal springs): top 8.750 THz
its G/kB: released motion 10.500, count 10.500 THz
its G / (kB*top frequency), released: 1.200
quantum G at 350 K: 69.41 pW/K
quantum G / classical G: 0.9808
sideways springs, metal waves only: bound per column times 0.257
same with three equal polarizations: times 0.770
rms thermal bond stretch in metal: 7.65 pm
Morse range parameter (rough): 15 1/nm
rms relative stiffness change (rough): 0.34
kB * stiffness change squared * cutoff gap: 21 pW/K
lattice constant (rough): 0.38 nm
area per atom column (rough): 0.072 nm2
bound per area, independent columns (rough): 1339 MW/(m2 K)
example G per area, independent columns (rough): 980 MW/(m2 K)
electron-lattice coupling (rough): 5e+17 W/(m3 K)
metal lattice conductivity (rough): 10 W/(m K)
electron-lattice conductance (rough): 2236 MW/(m2 K)
example in series with it (rough): 681 MW/(m2 K)
no test failed
```
